# Ion energy for the most efficient ion-assisted etching: test program

```python
# Result under test: for an ion-assisted etch yield
#     Y(E) = A (sqrt(E) - sqrt(Eth))  for E > Eth,  Y = 0 otherwise,
# the atoms removed per unit of ion kinetic energy, Y/E, are greatest
# at E = 4 Eth, where Y/E = A / (4 sqrt(Eth)).
# E: ion kinetic energy (eV), Eth: threshold (eV), A: slope (eV^-1/2).
# Example: silicon, argon ions, chlorine atoms; parameters rough, typical.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, kB, eps0 = const.e, const.k, const.epsilon_0
amu = const.atomic_mass
hartree = const.physical_constants["Hartree energy in eV"][0]
lattice = const.physical_constants["lattice parameter of silicon"][0]


def etch_yield(E, Eth, A):
    E = np.asarray(E, dtype=float)
    return A * np.maximum(np.sqrt(E) - np.sqrt(Eth), 0.0)


def best_energy(objective, low, high):
    """Energy that maximises a single-peaked objective."""
    res = minimize_scalar(lambda E: -float(objective(E)),
                          bounds=(low, high), method="bounded",
                          options={"xatol": 1e-9, "maxiter": 500})
    assert res.success
    return res.x


# Location and height of the maximum, for several thresholds and slopes
for T, slope in [(3.0, 0.1), (16.0, 0.4), (45.0, 1.3)]:
    E_num = best_energy(lambda E: etch_yield(E, T, slope) / E,
                        1.01 * T, 40 * T)
    assert abs(E_num / (4 * T) - 1) < 1e-5
    top = etch_yield(E_num, T, slope) / E_num
    assert abs(top / (slope / (4 * np.sqrt(T))) - 1) < 1e-9
    grid = np.geomspace(1.001 * T, 1000 * T, 4000)
    change = np.diff(etch_yield(grid, T, slope) / grid)
    assert np.all(change[grid[1:] < 4 * T] > 0)
    assert np.all(change[grid[:-1] > 4 * T] < 0)
    assert np.all(np.diff(etch_yield(grid, T, slope)) > 0)

# Symbolic slope, curvature, parabola form and completed square
x, t, w = sp.symbols("x t w", positive=True)
ratio = (sp.sqrt(x) - sp.sqrt(t)) / x
assert sp.simplify(sp.diff(ratio, x).subs(x, 4 * t)) == 0
curvature = sp.diff(ratio, x, 2).subs(x, 4 * t)
assert sp.simplify(curvature + 1 / (128 * t**sp.Rational(5, 2))) == 0
assert sp.simplify(ratio.subs(x, t / w**2) - w * (1 - w) / sp.sqrt(t)) == 0
gap = x / (4 * sp.sqrt(t)) - (sp.sqrt(x) - sp.sqrt(t))
square = (sp.sqrt(x) - 2 * sp.sqrt(t))**2 / (4 * sp.sqrt(t))
assert sp.simplify(sp.expand(gap - square)) == 0

# Example parameters
Eth, A = 16.0, 0.4
root = np.sqrt(Eth)
power = 0.1                       # ion power density, W/cm2
E_opt = best_energy(lambda E: etch_yield(E, Eth, A) / E, 17.0, 600.0)
Y_opt = float(etch_yield(E_opt, Eth, A))
eff_opt = Y_opt / E_opt

# No energy distribution beats the single energy 4 Eth
rng = np.random.default_rng(4)
for _ in range(500):
    energies = rng.uniform(0.0, 400.0, 6)
    weights = rng.dirichlet(np.ones(6))
    mean_ratio = (weights @ etch_yield(energies, Eth, A)
                  / (weights @ energies))
    assert mean_ratio <= A / (4 * root) + 1e-12

# Energies that keep 90 per cent of the best efficiency
fraction = 0.9
deficit = lambda E: float(etch_yield(E, Eth, A)) / E - fraction * eff_opt
E_low = brentq(deficit, 1.01 * Eth, E_opt)
E_high = brentq(deficit, E_opt, 100 * Eth)
for value, sign in [(E_low, 1), (E_high, -1)]:
    formula = 4 * Eth / (1 + sign * np.sqrt(1 - fraction))**2
    assert abs(value / formula - 1) < 1e-7

# Etch rate at fixed ion power
density = 8 / (lattice * 100)**3                   # atoms/cm3


def ion_flux(E):
    return power / (E * q)                         # ions/(cm2 s)


def etch_rate(E):
    removed = ion_flux(E) * etch_yield(E, Eth, A)
    return removed / density * 1e7 * 60            # nm/min


# Radio-frequency sheath: energy swings sinusoidally about its mean
half_width = 20.0
phase = (np.arange(2000) + 0.5) * 2 * np.pi / 2000


def spread_efficiency(mean):
    E = mean + half_width * np.sin(phase)
    return np.mean(etch_yield(E, Eth, A)) / np.mean(E)


E_spread = best_energy(spread_efficiency, 40.0, 300.0)
spread_loss = 1 - spread_efficiency(E_opt) / eff_opt
assert E_spread > E_opt and spread_loss > 0

# Extra energy charged to every ion
neutralisation, discharge_cost = 16.0, 50.0
E_cost = {}
for C in (neutralisation, discharge_cost):
    E_cost[C] = best_energy(lambda E: etch_yield(E, Eth, A) / (E + C),
                            17.0, 900.0)
    assert abs(E_cost[C] / (root + np.sqrt(Eth + C))**2 - 1) < 1e-5
cost_eff = lambda E: float(etch_yield(E, Eth, A)) / (E + discharge_cost)
kept = cost_eff(E_opt) / cost_eff(E_cost[discharge_cost])

# Thermal flux of chlorine atoms, checked by a Maxwell integral
p_Cl, p_total, T_gas = 10.0, 20.0, 500.0           # mTorr, mTorr, K
mTorr = const.torr * 1e-3
m_Cl, m_Ar = 35.45 * amu, 39.95 * amu
n_Cl = p_Cl * mTorr / (kB * T_gas)
v_th = np.sqrt(kB * T_gas / m_Cl)
flux_Cl = n_Cl * np.sqrt(kB * T_gas / (2 * np.pi * m_Cl)) * 1e-4
integral = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                0, 12)[0]
assert abs(n_Cl * v_th * integral * 1e-4 / flux_Cl - 1) < 1e-8

# Finite chlorine supply: coverage from the steady site balance
stick, Cl_per_Si = 0.3, 3.0


def coverage(E, ions, neutrals):
    Y = float(etch_yield(E, Eth, A))
    supply, loss = stick * neutrals / ions, Cl_per_Si * Y
    return brentq(lambda th: supply * (1 - th) - loss * th, 0, 1,
                  xtol=1e-15, rtol=1e-14)


def removed_flux(E, neutrals):
    ions = ion_flux(E)
    Y = float(etch_yield(E, Eth, A))
    return ions * Y * coverage(E, ions, neutrals)


for neutrals in (flux_Cl, flux_Cl / 20):
    E_supply = best_energy(lambda E: removed_flux(E, neutrals) / 1e16,
                           17.0, 600.0)
    assert abs(E_supply / (4 * Eth) - 1) < 1e-4
    inverse = (1 / (ion_flux(50.0) * float(etch_yield(50.0, Eth, A)))
               + Cl_per_Si / (stick * neutrals))
    assert abs(removed_flux(50.0, neutrals) * inverse - 1) < 1e-9
theta = coverage(E_opt, ion_flux(E_opt), flux_Cl)

R = flux_Cl / ion_flux(E_opt)
E_ratio = best_energy(
    lambda E: etch_yield(E, Eth, A) * coverage(E, 1.0, R) / E, 17.0, 600.0)
kA = Cl_per_Si / (stick * R) * A
delta = (-1 + np.sqrt(1 + 8 * kA * root)) / (4 * kA)
assert abs(E_ratio / (root + delta)**2 - 1) < 1e-4
assert E_ratio < E_opt

# Collisions in the sheath, rough estimate: Child law (no electrons, ions
# entering at rest), checked in Poisson's equation; all gas particles are
# taken to exchange charge with argon ions equally readily
current = ion_flux(E_opt) * q * 1e4                # A/m2
sheath = np.sqrt(4 / 9 * eps0 * np.sqrt(2 * q / m_Ar)
                 * E_opt**1.5 / current)
potential = lambda z: E_opt * (z / sheath)**(4 / 3)
z0, h = 0.5 * sheath, 1e-3 * sheath
second = (potential(z0 + h) - 2 * potential(z0) + potential(z0 - h)) / h**2
speed = np.sqrt(2 * q * potential(z0) / m_Ar)
assert abs(eps0 * second * speed / current - 1) < 1e-4
cross_section = 0.5                                # nm2, charge exchange
free_path = kB * T_gas / (p_total * mTorr * cross_section * 1e-18)
collided = 1 - np.exp(-sheath / free_path)

# Spontaneous removal per chlorine arrival worth 1 per cent of ion removal
spontaneous = 0.01 * Y_opt * theta / R

print("INPUTS (rough typical values)")
print(f"threshold Eth = {Eth:.0f} eV")
print(f"yield slope A = {A:.2f} eV^-1/2")
print(f"ion power density = {power:.2f} W/cm2")
print(f"silicon lattice parameter = {lattice*1e9:.4f} nm")
print(f"silicon atom density = {density:.3e} cm^-3")
print("FIXED ION POWER, SATURATED SURFACE")
print("E (eV) | Y (atoms/ion) | Y/E (atoms/eV) | rate (nm/min)")
for E in (25.0, 36.0, 64.0, 100.0, 144.0, 256.0):
    Y = float(etch_yield(E, Eth, A))
    print(f"{E:5.0f} | {Y:.2f} | {Y/E:.5f} | {float(etch_rate(E)):.1f}")
print("OPTIMUM (numerical maximisation)")
print(f"best energy = {E_opt:.3f} eV = {E_opt/hartree:.4f} hartree")
print(f"best energy / threshold = {E_opt/Eth:.4f}")
print(f"yield there = {Y_opt:.3f} atoms/ion")
print(f"best Y/E = {eff_opt:.5f} per eV = {eff_opt*hartree:.4f} per hartree")
print(f"least energy per removed atom = {1/eff_opt:.2f} eV")
print(f"ion flux there = {ion_flux(E_opt):.3e} cm^-2 s^-1")
print(f"ion current density there = {current*0.1:.3f} mA/cm2")
rate_opt = float(etch_rate(E_opt))
print(f"etch rate there = {rate_opt:.1f} nm/min = {rate_opt*10:.0f} A/min")
print(f"90 % efficiency window = {E_low:.1f} to {E_high:.1f} eV")
print("NEGLECTED EFFECTS")
print(f"energy swing about mean = +/- {half_width:.0f} eV")
print(f"efficiency lost by swing at 4 Eth = {100*spread_loss:.2f} %")
print(f"best mean energy with swing = {E_spread:.1f} eV")
print(f"neutralisation energy = {neutralisation:.0f} eV per ion")
print(f"best energy with it counted = {E_cost[neutralisation]:.1f} eV")
print(f"discharge cost = {discharge_cost:.0f} eV per ion")
print(f"best energy with it counted = {E_cost[discharge_cost]:.1f} eV")
print(f"share of that best efficiency kept at 4 Eth = {100*kept:.1f} %")
print(f"Cl pressure = {p_Cl:.0f} mTorr, total = {p_total:.0f} mTorr")
print(f"gas temperature = {T_gas:.0f} K")
print(f"Cl atom flux = {flux_Cl:.3e} cm^-2 s^-1")
print(f"neutral-to-ion flux ratio at 4 Eth = {R:.0f}")
print(f"sticking = {stick:.1f}, Cl used per Si = {Cl_per_Si:.0f}")
print(f"chlorine coverage at 4 Eth = {theta:.3f}")
print(f"etch rate with this coverage = {rate_opt*theta:.1f} nm/min")
print(f"best energy at fixed flux ratio = {E_ratio:.1f} eV")
print(f"best energy, fixed power, Cl flux / 20 = {E_supply:.2f} eV")
print(f"charge-exchange cross-section = {cross_section:.1f} nm2")
print(f"Child-law sheath thickness = {sheath*1e3:.3f} mm")
print(f"ion mean free path = {free_path*1e3:.2f} mm")
print(f"ions colliding in sheath (rough) = {100*collided:.1f} %")
print(f"Si lost per Cl arrival for 1 % extra = {spontaneous:.2e}")
print("verified")
```

It prints:

```
INPUTS (rough typical values)
threshold Eth = 16 eV
yield slope A = 0.40 eV^-1/2
ion power density = 0.10 W/cm2
silicon lattice parameter = 0.5431 nm
silicon atom density = 4.994e+22 cm^-3
FIXED ION POWER, SATURATED SURFACE
E (eV) | Y (atoms/ion) | Y/E (atoms/eV) | rate (nm/min)
   25 | 0.40 | 0.01600 | 120.0
   36 | 0.80 | 0.02222 | 166.6
   64 | 1.60 | 0.02500 | 187.5
  100 | 2.40 | 0.02400 | 180.0
  144 | 3.20 | 0.02222 | 166.6
  256 | 4.80 | 0.01875 | 140.6
OPTIMUM (numerical maximisation)
best energy = 64.000 eV = 2.3520 hartree
best energy / threshold = 4.0000
yield there = 1.600 atoms/ion
best Y/E = 0.02500 per eV = 0.6803 per hartree
least energy per removed atom = 40.00 eV
ion flux there = 9.752e+15 cm^-2 s^-1
ion current density there = 1.563 mA/cm2
etch rate there = 187.5 nm/min = 1875 A/min
90 % efficiency window = 36.9 to 136.9 eV
NEGLECTED EFFECTS
energy swing about mean = +/- 20 eV
efficiency lost by swing at 4 Eth = 1.25 %
best mean energy with swing = 67.8 eV
neutralisation energy = 16 eV per ion
best energy with it counted = 93.3 eV
discharge cost = 50 eV per ion
best energy with it counted = 147.0 eV
share of that best efficiency kept at 4 Eth = 85.1 %
Cl pressure = 10 mTorr, total = 20 mTorr
gas temperature = 500 K
Cl atom flux = 2.638e+18 cm^-2 s^-1
neutral-to-ion flux ratio at 4 Eth = 271
sticking = 0.3, Cl used per Si = 3
chlorine coverage at 4 Eth = 0.944
etch rate with this coverage = 177.0 nm/min
best energy at fixed flux ratio = 58.0 eV
best energy, fixed power, Cl flux / 20 = 64.00 eV
charge-exchange cross-section = 0.5 nm2
Child-law sheath thickness = 0.532 mm
ion mean free path = 5.18 mm
ions colliding in sheath (rough) = 9.8 %
Si lost per Cl arrival for 1 % extra = 5.58e-05
verified
```
